**Mixed potential and corrosion rate from two Tafel laws**

The program tests the closed forms for the open-circuit potential \(E_{\rm corr}\) and the dissolution current density \(i_{\rm corr}\) of an etching metal film. The inputs are the equilibrium potentials \(E_a,E_c\), exchange current densities \(i_{0a},i_{0c}\), e-fold Tafel slopes \(\beta_a,\beta_c\), and the ratio \(R\) of total cathodic area to film area. It asserts agreement with numerical roots for 30 random pairs of Tafel laws, and with roots of the full laws, including reverse reactions, for the iron example. Further assertions cover the first reverse-reaction correction, the polarization curve and resistance, the relaxation time, the area exponent, the effect of ohmic drop, and a case where the Tafel potential falls outside its valid range. For rough typical parameters, the output gives an iron etch rate of 1.91 nm/min for the film alone and 9.44 nm/min when it is shorted to gold of ten times its area. Dissolved oxygen, absent from the basic model, would raise these rates by factors of 1.85 and 3.05 if its reduction is transport-limited and takes four electrons on both metals. In acid, reduction on gold can stop largely at hydrogen peroxide, which takes two electrons and makes the second factor smaller.

## Numerical verification

```python
"""Mixed potential and corrosion rate of an etching metal film.

Result under test, with ba, bc the e-fold Tafel slopes (V), i0a, i0c the exchange
current densities (A/cm2), Ea, Ec the equilibrium potentials (V, hydrogen scale),
and R the total cathodic area divided by the dissolving film area:
  Ecorr = ba*bc/(ba+bc) * (ln(R*i0c/i0a) + Ea/ba + Ec/bc)
  icorr = i0a**(ba/(ba+bc)) * (R*i0c)**(bc/(ba+bc)) * exp((Ec-Ea)/(ba+bc))
icorr is per film area. Numerical roots of the rate laws provide the other side.
Full rate laws include reverse reactions: two electrons, stoichiometric number one.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

F = const.physical_constants["Faraday constant"][0]
GAS = const.R
T = 298.15
G = 2 * F / (GAS * T)  # exponent of reverse/forward ratio, 1/V

# Rough typical parameters: iron in deaerated acid of about 1 mol/L
slope_a, slope_c = 0.060, 0.120       # V per decade
BA, BC = slope_a / np.log(10), slope_c / np.log(10)
I0A, I0C = 1e-9, 1e-6                 # A/cm2
E0_FE, ACT_FE = -0.44, 1e-3           # V, activity of Fe2+
EA = E0_FE + np.log(ACT_FE) / G
EC = 0.0
RATIO = 11.0                          # film plus gold of ten times its area
THICK = 100.0                         # nm
MOLAR, DENSITY = 55.845, 7.874        # g/mol, g/cm3
CAP = 20e-6                           # F/cm2, rough double-layer capacitance


def closed_form(ratio=1.0, i0a=I0A, i0c=I0C, ea=EA, ec=EC, ba=BA, bc=BC):
    total = ba + bc
    e = ba * bc / total * (np.log(ratio * i0c / i0a) + ea / ba + ec / bc)
    log_i = (ba * np.log(i0a) + bc * np.log(ratio * i0c) + ec - ea) / total
    return e, np.exp(log_i)


def net_branch(i0, beta, eta):
    """Net current density of one reaction, forward minus reverse."""
    return i0 * (np.exp(eta / beta) - np.exp(eta / beta - G * eta))


def full_root(ratio=1.0, i0a=I0A, i0c=I0C, ea=EA, ec=EC,
              oxygen=0.0, limit=np.inf, resistance=0.0):
    """Open-circuit state of the full laws, with optional neglected effects."""
    def residual(e):
        anodic = net_branch(i0a, BA, e - ea)
        drop = anodic * resistance
        cathodic = net_branch(i0c, BC, ec - e - drop)
        cathodic = cathodic / (1 + cathodic / limit)
        return anodic - ratio * (cathodic + oxygen)
    e = brentq(residual, ea, ec, xtol=1e-15, rtol=1e-14)
    return e, net_branch(i0a, BA, e - ea)


def etch_rate(i):
    """Thickness rate in nm/min from A/cm2."""
    return i * MOLAR / (2 * F * DENSITY) * 1e7 * 60


# Closed form against numerical crossing of two Tafel lines
rng = np.random.default_rng(4)
for _ in range(30):
    ba, bc = rng.uniform(0.015, 0.07, 2)
    ja, jc = 10 ** rng.uniform(-10, -4, 2)
    ea, ec = rng.uniform(-0.8, -0.3), rng.uniform(-0.1, 0.8)
    r = rng.uniform(0.2, 30)
    e_num = brentq(lambda e: ja * np.exp((e - ea) / ba)
                   - r * jc * np.exp(-(e - ec) / bc), -4, 4, xtol=1e-14)
    e_form, i_form = closed_form(r, ja, jc, ea, ec, ba, bc)
    assert abs(e_num - e_form) < 1e-10
    assert abs(ja * np.exp((e_num - ea) / ba) / i_form - 1) < 1e-7

# Example against the full rate laws, alone and coupled
e1, i1 = closed_form()
e2, i2 = closed_form(RATIO)
e1_full, i1_full = full_root()
e2_full, i2_full = full_root(RATIO)
assert abs(e1 - e1_full) < 1e-8 and abs(i1 / i1_full - 1) < 1e-6
assert abs(e2 - e2_full) < 1e-8 and abs(i2 / i2_full - 1) < 1e-6

# Overpotentials, area exponent and potential shift
log_ratio = np.log(I0C / I0A)
eta_a = BA * (EC - EA + BC * log_ratio) / (BA + BC)
eta_c = BC * (EC - EA - BA * log_ratio) / (BA + BC)
assert abs(eta_a - (e1_full - EA)) < 1e-8
assert abs(eta_c - (EC - e1_full)) < 1e-8
exponent = BC / (BA + BC)
exponent_num = np.log(i2_full / i1_full) / np.log(RATIO)
assert abs(exponent - exponent_num) < 1e-6
shift = BA * BC / (BA + BC) * np.log(RATIO)
assert abs(shift - (e2_full - e1_full)) < 1e-8

# First reverse-reaction correction at modest, unequal overpotentials
test_a, test_c = 0.075, 0.085
mild = dict(i0a=1e-6 * np.exp(test_c / BC - test_a / BA), i0c=1e-6,
            ea=-test_a - test_c, ec=0.0)
mild_tafel = closed_form(**mild)[1]
mild_full = full_root(**mild)[1]
rev_a, rev_c = np.exp(-G * test_a), np.exp(-G * test_c)
correction = -(BA * rev_a + BC * rev_c) / (BA + BC)
correction_num = np.log(mild_full / mild_tafel)
assert abs(correction_num / correction - 1) < 0.02  # second-order remainder

# Tafel extrapolation must fail when one exchange current is too large
bad = dict(i0a=1e-8, i0c=1e-4, ea=-0.1, ec=0.0)
bad_tafel, bad_full = closed_form(**bad)[0], full_root(**bad)[0]
assert bad_tafel > bad["ec"] and bad["ea"] < bad_full < bad["ec"]


def net_current(e, ratio):
    return net_branch(I0A, BA, e - EA) - ratio * net_branch(I0C, BC, EC - e)


# Polarization curve and resistance, from the full laws
for offset in (-0.02, 0.01, 0.03):
    curve = i2 * (np.exp(offset / BA) - np.exp(-offset / BC))
    assert abs(net_current(e2_full + offset, RATIO) / curve - 1) < 1e-5
rp = BA * BC / ((BA + BC) * i1)
h = 1e-5
slope = (net_current(e1_full + h, 1) - net_current(e1_full - h, 1)) / (2 * h)
assert abs(rp * slope - 1) < 1e-5

# Relaxation toward open circuit by direct time integration
tau = rp * CAP
start = 1e-4
path = solve_ivp(lambda t, y: [-net_current(y[0], 1) / CAP], (0, tau),
                 [e1_full + start], rtol=1e-10, atol=1e-13)
decay = (path.y[0, -1] - e1_full) / start
assert path.success and abs(decay / np.exp(-1) - 1) < 0.01

# Dissolved-ion activity moves equilibrium but not the corrosion current
forward_k = I0A * np.exp(-EA / BA)
reverse_k = forward_k * np.exp(G * E0_FE)
activity_new = 10 * ACT_FE
ea_new = brentq(lambda e: forward_k * np.exp(e / BA)
                - reverse_k * activity_new * np.exp(e / BA - G * e),
                -0.7, -0.3, xtol=1e-15)
i0a_new = forward_k * np.exp(ea_new / BA)
i_new = closed_form(i0a=i0a_new, ea=ea_new)[1]
assert ea_new - EA > 0.02 and abs(i_new / i1 - 1) < 1e-8

# Thickness rate by atom counting in body-centred cubic iron
lattice = 0.2866  # nm, two atoms per cubic cell
atoms_per_nm2_s = i1 / (2 * const.e) / 1e14
rate_atoms = atoms_per_nm2_s * lattice**3 / 2 * 60
v1, v2 = etch_rate(i1), etch_rate(i2)
assert abs(rate_atoms / v1 - 1) < 0.005  # rounded density and lattice constant

# Neglected effects, with rough transport data in cm, s and mol/cm3
layer = 0.02
limit_h = F * 9.3e-5 * 1e-3 / layer
i_h = full_root(RATIO, limit=limit_h)[1]
limit_o2 = 4 * F * 2e-5 * 2.5e-7 / layer
i1_o2 = full_root(oxygen=limit_o2)[1]
i2_o2 = full_root(RATIO, oxygen=limit_o2)[1]
gap, conductivity = 0.1, 0.3          # cm, S/cm
i_ohm = full_root(RATIO, resistance=gap / conductivity)[1]
drop = i_ohm * gap / conductivity
assert abs(np.log(i_ohm / i2_full) + drop / (BA + BC)) < 1e-7
fe_surface = ACT_FE * 1e3 + i2 * layer / (2 * F * 7e-6) * 1e6  # mmol/L
h2_surface = i1 * layer / (2 * F * 4.5e-5) * 1e6               # mmol/L
reverse_fe = np.exp(-G * (e2 - E0_FE)) * fe_surface * 1e-3
activation = 50e3                      # J/mol, rough
warm = np.exp(activation / GAS * (1 / T - 1 / (T + 5)))
i_tenfold = full_root(i0c=10 * I0C)[1]
assert abs(i_tenfold / i1_full / 10**exponent - 1) < 1e-6

print(f"Temperature: {T:.2f} K")
print(f"Tafel slopes, anodic and cathodic: {slope_a*1e3:.0f}, {slope_c*1e3:.0f} mV/decade")
print(f"e-fold slopes, anodic and cathodic: {BA*1e3:.2f}, {BC*1e3:.2f} mV")
print(f"Exchange currents, anodic and cathodic: {I0A:.1e}, {I0C:.1e} A/cm2")
print(f"Iron standard potential (rough): {E0_FE:.2f} V")
print(f"Iron ion activity: {ACT_FE:.1e}")
print(f"Equilibrium potentials, iron and hydrogen: {EA:.4f}, {EC:.4f} V")
print(f"Film thickness: {THICK:.0f} nm")
print(f"Iron molar mass and density: {MOLAR:.3f} g/mol, {DENSITY:.3f} g/cm3")
print(f"Alone: mixed potential {e1:.4f} V")
print(f"Alone: overpotentials, anodic and cathodic {eta_a:.4f}, {eta_c:.4f} V")
print(f"Alone: corrosion current {i1*1e6:.2f} uA/cm2")
print(f"Alone: etch rate {v1:.3f} nm/min; by atom counting {rate_atoms:.3f} nm/min")
print(f"Alone: clearing time {THICK/v1:.1f} min")
print(f"Alone: polarization resistance {rp:.1f} ohm cm2")
print(f"Capacitance (rough): {CAP*1e6:.0f} uF/cm2; relaxation time {tau*1e3:.2f} ms")
print(f"Offset left after one relaxation time: {decay:.4f} of initial")
print(f"Coupled: area ratio R {RATIO:.0f}; rate exponent {exponent:.4f}")
print(f"Coupled: mixed potential {e2:.4f} V; rise {shift*1e3:.2f} mV")
print(f"Coupled: film current {i2*1e6:.2f} uA/cm2")
print(f"Coupled: cathodic current density {i2/RATIO*1e6:.2f} uA/cm2")
print(f"Coupled: etch rate {v2:.3f} nm/min; factor {i2/i1:.3f}")
print(f"Coupled: clearing time {THICK/v2:.1f} min")
print(f"Alone: reverse/forward ratios, iron and hydrogen {np.exp(-G*eta_a):.1e}, {np.exp(-G*eta_c):.1e}")
print(f"Mild test overpotentials: {test_a*1e3:.0f}, {test_c*1e3:.0f} mV")
print(f"Mild test log-rate correction: formula {correction:.6f}, root {correction_num:.6f}")
print(f"Failure test equilibrium potentials: {bad['ea']:.2f}, {bad['ec']:.2f} V")
print(f"Failure test exchange currents: {bad['i0a']:.0e}, {bad['i0c']:.0e} A/cm2")
print(f"Failure test potential: Tafel {bad_tafel:.4f}, full law {bad_full:.4f} V")
print(f"Tenfold iron ion activity: Ea {ea_new:.4f} V, i0a {i0a_new:.3e} A/cm2")
print(f"Tenfold iron ion activity: corrosion current {i_new*1e6:.2f} uA/cm2")
print(f"Diffusion layer (rough): {layer*1e4:.0f} um")
print(f"Proton limiting current: {limit_h*1e3:.1f} mA/cm2")
print(f"Coupled: rate change from proton transport {(i_h/i2_full-1)*100:.4f} %")
print(f"Oxygen limiting current in aerated bath: {limit_o2*1e6:.1f} uA/cm2")
print(f"Aerated etch rates, alone and coupled: {etch_rate(i1_o2):.3f}, {etch_rate(i2_o2):.3f} nm/min")
print(f"Aerated rate factors, alone and coupled: {i1_o2/i1:.3f}, {i2_o2/i2:.3f}")
print(f"Solution path and conductivity (rough): {gap*10:.0f} mm, {conductivity:.1f} S/cm")
print(f"Coupled: ohmic drop {drop*1e3:.3f} mV; rate change {(i_ohm/i2_full-1)*100:.3f} %")
print(f"Coupled: iron ions at surface {fe_surface:.2f} mmol/L; reverse ratio {reverse_fe:.1e}")
print(f"Alone: hydrogen at surface {h2_surface:.3f} mmol/L")
print(f"Activation energy (rough): {activation/1e3:.0f} kJ/mol; 5 K warmer rate factor {warm:.3f}")
print(f"Tenfold cathodic exchange current: rate factor {i_tenfold/i1_full:.3f}")
print("all good")
```

Printed output:

```
Temperature: 298.15 K
Tafel slopes, anodic and cathodic: 60, 120 mV/decade
e-fold slopes, anodic and cathodic: 26.06, 52.12 mV
Exchange currents, anodic and cathodic: 1.0e-09, 1.0e-06 A/cm2
Iron standard potential (rough): -0.44 V
Iron ion activity: 1.0e-03
Equilibrium potentials, iron and hydrogen: -0.5287, 0.0000 V
Film thickness: 100 nm
Iron molar mass and density: 55.845 g/mol, 7.874 g/cm3
Alone: mixed potential -0.2325 V
Alone: overpotentials, anodic and cathodic 0.2962, 0.2325 V
Alone: corrosion current 86.58 uA/cm2
Alone: etch rate 1.909 nm/min; by atom counting 1.908 nm/min
Alone: clearing time 52.4 min
Alone: polarization resistance 200.6 ohm cm2
Capacitance (rough): 20 uF/cm2; relaxation time 4.01 ms
Offset left after one relaxation time: 0.3677 of initial
Coupled: area ratio R 11; rate exponent 0.6667
Coupled: mixed potential -0.1908 V; rise 41.66 mV
Coupled: film current 428.25 uA/cm2
Coupled: cathodic current density 38.93 uA/cm2
Coupled: etch rate 9.444 nm/min; factor 4.946
Coupled: clearing time 10.6 min
Alone: reverse/forward ratios, iron and hydrogen 9.7e-11, 1.4e-08
Mild test overpotentials: 75, 85 mV
Mild test log-rate correction: formula -0.001863, root -0.001865
Failure test equilibrium potentials: -0.10, 0.00 V
Failure test exchange currents: 1e-08, 1e-04 A/cm2
Failure test potential: Tafel 0.0933, full law -0.0001 V
Tenfold iron ion activity: Ea -0.4992 V, i0a 3.112e-09 A/cm2
Tenfold iron ion activity: corrosion current 86.58 uA/cm2
Diffusion layer (rough): 200 um
Proton limiting current: 448.7 mA/cm2
Coupled: rate change from proton transport -0.0058 %
Oxygen limiting current in aerated bath: 96.5 uA/cm2
Aerated etch rates, alone and coupled: 3.532, 28.811 nm/min
Aerated rate factors, alone and coupled: 1.850, 3.051
Solution path and conductivity (rough): 1 mm, 0.3 S/cm
Coupled: ohmic drop 0.142 mV; rate change -0.182 %
Coupled: iron ions at surface 7.34 mmol/L; reverse ratio 2.8e-11
Alone: hydrogen at surface 0.199 mmol/L
Activation energy (rough): 50 kJ/mol; 5 K warmer rate factor 1.395
Tenfold cathodic exchange current: rate factor 4.642
all good
```
